# Choosing band counts for branch-point alignment of two semiconductors: test program

```python
"""Branch-point alignment of Ge and GaAs from Brillouin-zone band averages.

Result under test:
  E_B = (mean of Nv top valence bands + mean of Nc low conduction bands)/2
  VBO = (E_V - E_B)_Ge - (E_V - E_B)_GaAs
E_V: valence edge; E_B: approximate branch point; VBO > 0: Ge edge higher.
Bands come from a local empirical pseudopotential in plane waves.
Wave vectors are in 2*pi/a, form factors in hartree, output energies in eV.
The form factors and rough material values are inputs, not predictions.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants, e as charge, epsilon_0
from scipy.optimize import brentq, minimize_scalar

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
LATTICE = 0.565
CUT = 21.001
KEEP = 64
SYMMETRIC = {3: -0.115, 8: 0.005, 11: 0.030}
ANTISYMMETRIC = {"Ge": {}, "GaAs": {3: 0.035, 4: 0.025, 11: 0.005}}
NAMES = ("Ge", "GaAs")
GVECTORS = np.array([g for g in itertools.product(range(-9, 10), repeat=3)
                     if len({x % 2 for x in g}) == 1])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def levels(k, name, a=LATTICE, cut=CUT, spin_orbit=0.0):
    """All eigenvalues at k; a nonzero spin_orbit doubles the basis."""
    wave = GVECTORS + np.asarray(k)
    inside = np.sum(wave**2, axis=1) < cut
    g, wave = GVECTORS[inside], wave[inside]
    diff = g[:, None, :] - g[None, :, :]
    length2 = np.sum(diff**2, axis=2)
    phase = np.pi * np.sum(diff, axis=2) / 4
    vs, va = np.zeros(500), np.zeros(500)
    for shell, value in SYMMETRIC.items():
        vs[shell] = value
    for shell, value in ANTISYMMETRIC[name].items():
        va[shell] = value
    h = vs[length2] * np.cos(phase) + 1j * va[length2] * np.sin(phase)
    kinetic = 0.5 * (2 * np.pi * BOHR_NM / a)**2 * np.sum(wave**2, axis=1)
    h = h + np.diag(kinetic)
    if spin_orbit:
        cross = np.cross(wave[:, None, :], wave[None, :, :])
        h = np.kron(np.eye(2), h)
        for axis in range(3):
            part = -1j * spin_orbit * np.cos(phase) * cross[:, :, axis]
            h = h + np.kron(PAULI[axis], part)
    return np.linalg.eigvalsh(h) * HARTREE


def octant_mesh(m):
    """Midpoints of the reciprocal cube octant, reduced by permutation."""
    points = list(itertools.combinations_with_replacement(
        (np.arange(m) + 0.5) / m, 3))
    weights = np.array([len(set(itertools.permutations(p))) for p in points])
    return np.array(points), weights / m**3


def sample(name, m, **options):
    points, weights = octant_mesh(m)
    energies = np.array([levels(k, name, **options)[:KEEP] for k in points])
    return weights, energies


def branch(data, nv=2, nc=1):
    weights, energies = data
    valence = weights @ energies[:, 4 - nv:4].mean(axis=1)
    conduction = weights @ energies[:, 4:4 + nc].mean(axis=1)
    return (valence + conduction) / 2


def offset(data, edges, nv=2, nc=1):
    return (edges["Ge"] - branch(data["Ge"], nv, nc)
            - edges["GaAs"] + branch(data["GaAs"], nv, nc))


def balance(weights, valence, conduction):
    """Energy of equal normalized valence and conduction propagators."""
    def difference(energy):
        return (weights @ (1 / (energy - valence)).mean(axis=1)
                - weights @ (1 / (conduction - energy)).mean(axis=1))
    return brentq(difference, valence.max() + 1e-9,
                  conduction.min() - 1e-9, xtol=1e-13)


def width_correction(weights, valence, conduction):
    mv = weights @ valence.mean(axis=1)
    mc = weights @ conduction.mean(axis=1)
    variance_v = weights @ ((valence - mv)**2).mean(axis=1)
    variance_c = weights @ ((conduction - mc)**2).mean(axis=1)
    return (variance_v - variance_c) / (mc - mv)


# Two-band chain: complex-k roots against the analytic branch point.
site, hop1, hop2 = 0.5, 1.0, 1.0
chain_s = site**2 + hop1**2 + hop2**2


def chain_decay(energy, same_hop):
    first = [same_hop, site - energy, same_hop]
    second = [same_hop, -site - energy, same_hop]
    polynomial = np.convolve(first, second) - np.array(
        [0, hop1 * hop2, hop1**2 + hop2**2, hop1 * hop2, 0])
    roots = np.roots(np.trim_zeros(polynomial))
    return np.min(np.abs(np.log(np.abs(roots))))


chain_results = {}
for same_hop in (0.0, 0.1):
    middle = -2 * same_hop
    half_gap = np.sqrt(site**2 + (hop1 - hop2)**2)
    found = minimize_scalar(lambda x: -chain_decay(x, same_hop),
                            bounds=(middle - 0.95 * half_gap,
                                    middle + 0.95 * half_gap),
                            method="bounded", options={"xatol": 1e-9}).x
    formula = -same_hop * chain_s / (hop1 * hop2)
    chain_levels = []
    for k in 2 * np.pi * np.arange(200) / 200:
        coupling = hop1 + hop2 * np.exp(-1j * k)
        common = 2 * same_hop * np.cos(k)
        chain_levels.append(np.linalg.eigvalsh(
            [[site + common, coupling],
             [np.conj(coupling), -site + common]]))
    chain_levels = np.array(chain_levels)
    chain_average = chain_levels.mean()
    chain_correction = width_correction(
        np.full(200, 1 / 200), chain_levels[:, :1], chain_levels[:, 1:])
    assert abs(found - formula) < 1e-4
    assert abs(chain_average) < 1e-10
    chain_results[same_hop] = (found, chain_average, chain_correction)
assert chain_results[0.1][0] * chain_results[0.1][2] > 0

# Bulk edges and band averages.
data = {name: sample(name, 8) for name in NAMES}
edges, gaps, positions, point_gaps = {}, {}, {}, {}
for name in NAMES:
    gamma = levels((0, 0, 0), name)
    assert np.ptp(gamma[1:4]) < 1e-7
    edges[name] = gamma[3]
    candidates = []
    for label, end in (("X", (1, 0, 0)), ("L", (0.5, 0.5, 0.5))):
        for fraction in np.linspace(0, 1, 41):
            energy = levels(fraction * np.array(end), name)[4]
            candidates.append((energy, label, fraction))
    minimum = min(candidates)
    gaps[name] = minimum[0] - edges[name]
    positions[name] = minimum[1:]
    point_gaps[name] = [levels(k, name)[4] - edges[name] for k in
                        ((0, 0, 0), (0.5, 0.5, 0.5), (1, 0, 0))]
    assert gaps[name] > 0
    assert data[name][1][:, 3].max() <= edges[name] + 1e-7

# Symmetry reduction against a full signed cube and a shifted primitive mesh.
coarse = sample("GaAs", 2)
signed = np.array([levels(k, "GaAs")[:8] for k in
                   itertools.product((-0.75, -0.25, 0.25, 0.75), repeat=3)])
assert np.max(np.abs(signed.mean(axis=0) - coarse[0] @ coarse[1][:, :8])) < 1e-7
reciprocal = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
shift = np.array([0.17, 0.39, 0.71])
primitive = np.array([levels(((np.array(i) + shift) / 6) @ reciprocal,
                             "GaAs")[:8]
                      for i in itertools.product(range(6), repeat=3)])
primitive_branch = (primitive[:, 2:4].mean() + primitive[:, 4].mean()) / 2
mesh_difference = primitive_branch - branch(data["GaAs"])
assert abs(mesh_difference) < 0.03

# Numerical and basis convergence.
mesh4 = {name: sample(name, 4) for name in NAMES}
mesh6 = {name: sample(name, 6) for name in NAMES}
vbo = offset(data, edges)
vbo4, vbo6 = offset(mesh4, edges), offset(mesh6, edges)
assert abs(vbo6 - vbo) < 0.02
large_basis = {name: sample(name, 4, cut=30.001) for name in NAMES}
large_edges = {name: levels((0, 0, 0), name, cut=30.001)[3] for name in NAMES}
cut_change = offset(large_basis, large_edges) - vbo4
assert abs(cut_change) < 0.02

# Local balance: the width correction is checked by shrinking both band sets.
balances, corrections = {}, {}
for name in NAMES:
    weights, energies = data[name]
    valence, conduction = energies[:, 2:4], energies[:, 4:5]
    balances[name] = balance(weights, valence, conduction)
    corrections[name] = width_correction(weights, valence, conduction)
    mv = weights @ valence.mean(axis=1)
    mc = weights @ conduction.mean(axis=1)
    scaled = []
    for scale in (0.01, 0.02):
        root = balance(weights, mv + scale * (valence - mv),
                       mc + scale * (conduction - mc))
        scaled.append((root - (mv + mc) / 2) / scale**2)
    assert abs(2 * scaled[0] - scaled[1] - corrections[name]) < 1e-3
balance_vbo = (edges["Ge"] - balances["Ge"]
               - edges["GaAs"] + balances["GaAs"])
balance4 = {name: balance(mesh4[name][0], mesh4[name][1][:, 2:4],
                          mesh4[name][1][:, 4:5]) for name in NAMES}
balance_vbo4 = (edges["Ge"] - balance4["Ge"]
                - edges["GaAs"] + balance4["GaAs"])

# Sensitivity to the selected bands.
table = np.array([[offset(data, edges, nv, nc) for nc in range(1, 5)]
                  for nv in range(1, 5)])
branch_tables = {name: np.array([[branch(data[name], nv, nc) - edges[name]
                                  for nc in range(1, 5)]
                                 for nv in range(1, 5)]) for name in NAMES}
assert np.ptp(table) < min(np.ptp(branch_tables[name]) for name in NAMES)
band_means = {name: data[name][0] @ data[name][1] - edges[name]
              for name in NAMES}
third_steps = {}
for name in NAMES:
    means = band_means[name]
    predicted_v = (means[1] - means[2:4].mean()) / 6
    predicted_c = (means[5] - means[4]) / 4
    third_steps[name] = branch(data[name], 3, 1) - branch(data[name], 2, 1)
    second_step = branch(data[name], 2, 2) - branch(data[name], 2, 1)
    assert abs(third_steps[name] - predicted_v) < 1e-9
    assert abs(second_step - predicted_c) < 1e-9
valence_means = {name: data[name][0] @ data[name][1][:, 2:4].mean(axis=1)
                 for name in NAMES}
many_limit = (edges["Ge"] - edges["GaAs"]
              - (valence_means["Ge"] - valence_means["GaAs"]) / 2)
many_vbo = offset(data, edges, 2, 60)
assert abs(many_vbo - many_limit) < 0.1

# A small lattice change at fixed form factors.
stretched = sample("Ge", 4, a=1.001 * LATTICE)
stretched_edge = levels((0, 0, 0), "Ge", a=1.001 * LATTICE)[3]
lattice_changes = [stretched_edge - branch(stretched, 2, nc)
                   - edges["Ge"] + branch(mesh4["Ge"], 2, nc)
                   for nc in (1, 60)]
assert abs(lattice_changes[1]) > abs(lattice_changes[0])

# Spin-orbit coupling calibrated to rough splittings of the valence edge.
rough_splitting = {"Ge": 0.30, "GaAs": 0.34}
spin_edges, spin_branches = {}, {}
for name in NAMES:
    strength = 1e-3
    for _ in range(6):
        gamma = levels((0, 0, 0), name, spin_orbit=strength)
        splitting = (gamma[4] - gamma[2]) - (gamma[7] - gamma[5])
        strength *= rough_splitting[name] / splitting
    gamma = levels((0, 0, 0), name, spin_orbit=strength)
    assert abs(gamma[7] - gamma[2] - rough_splitting[name]) < 1e-4
    spin_edges[name] = gamma[7]
    assert abs(gamma[7] - edges[name] - rough_splitting[name] / 3) < 0.03
    points, weights = octant_mesh(4)
    spin_levels = np.array([levels(k, name, spin_orbit=strength)[:10]
                            for k in points])
    spin_branches[name] = (weights @ spin_levels[:, 4:8].mean(axis=1)
                           + weights @ spin_levels[:, 8:10].mean(axis=1)) / 2
spin_change = (spin_edges["Ge"] - spin_branches["Ge"]
               - spin_edges["GaAs"] + spin_branches["GaAs"] - vbo4)

# Rigid gap correction and an interface-dipole scale.
rough_gaps = {"Ge": 0.7, "GaAs": 1.4}
shifts = {name: rough_gaps[name] - gaps[name] for name in NAMES}
corrected = {}
for name in NAMES:
    weights, energies = data[name]
    changed = energies.copy()
    changed[:, 4:] += shifts[name]
    corrected[name] = (weights, changed)
gap_vbo = offset(corrected, edges)
assert abs(gap_vbo - vbo + (shifts["Ge"] - shifts["GaAs"]) / 2) < 1e-9
a_metre = LATTICE * 1e-9
dipole_step = 0.01 * charge * (a_metre / 4) / (epsilon_0 * a_metre**2 / 2)

print(f"Chain inputs Delta,t1,t2,t' (eV): {site}, {hop1}, {hop2}, 0.1")
print("Chain t'=0: branch, average (eV):",
      f"{chain_results[0.0][0]:.4f}, {chain_results[0.0][1]:.4f}")
print("Chain t'=0.1: branch, average, width correction (eV):",
      ", ".join(f"{x:.4f}" for x in chain_results[0.1]))
print(f"Lattice constant (nm): {LATTICE:.3f}")
print(f"Plane-wave cutoff (eV): "
      f"{CUT * HARTREE * 0.5 * (2*np.pi*BOHR_NM/LATTICE)**2:.1f}")
print("Symmetric form factors, shells 3,8,11 (hartree):",
      list(SYMMETRIC.values()))
print("GaAs antisymmetric form factors, shells 3,4,11 (hartree):",
      list(ANTISYMMETRIC["GaAs"].values()))
for name in NAMES:
    print(f"{name} gap (eV): {gaps[name]:.3f}; minimum on Gamma-"
          f"{positions[name][0]}, fraction {positions[name][1]:.3f}")
    print(f"{name} conduction at Gamma,L,X above E_V (eV):",
          np.round(point_gaps[name], 3))
    print(f"{name} means of bands 1-8 from E_V (eV):",
          np.round(band_means[name][:8], 3))
    print(f"{name} E_B-E_V, Nv=2,Nc=1 (eV):",
          f"{branch(data[name]) - edges[name]:.3f}")
    print(f"{name} local balance-E_V; width correction (eV):",
          f"{balances[name] - edges[name]:.3f}; {corrections[name]:.3f}")
    print(f"{name} E_B change, Nv 2 to 3 (eV): {third_steps[name]:.3f}")
print(f"VBO, Ge above GaAs (eV): {vbo:.3f}")
print(f"VBO, Ge above GaAs (hartree): {vbo / HARTREE:.5f}")
print(f"CBO, Ge minus GaAs (eV): {vbo + gaps['Ge'] - gaps['GaAs']:.3f}")
print(f"VBO for octant meshes 4,6,8 (eV): {vbo4:.4f}, {vbo6:.4f}, {vbo:.4f}")
print(f"GaAs E_B, shifted mesh minus octant (meV): {1000*mesh_difference:.2f}")
print(f"VBO change, cutoff factor 30/21 (meV): {1000*cut_change:.2f}")
print(f"Local-balance VBO, meshes 4,8 (eV): "
      f"{balance_vbo4:.3f}, {balance_vbo:.3f}")
for nv in range(1, 5):
    print(f"VBO, Nv={nv}, Nc=1,2,3,4 (eV):", np.round(table[nv - 1], 3))
print(f"VBO table minimum, maximum (eV): {table.min():.3f}, {table.max():.3f}")
for name in NAMES:
    print(f"{name} E_B-E_V table minimum, maximum (eV):",
          f"{branch_tables[name].min():.3f}, {branch_tables[name].max():.3f}")
    print(f"{name} E_B-E_V, Nv=2, Nc=4,16,60 (eV):",
          np.round([branch(data[name], 2, nc) - edges[name]
                    for nc in (4, 16, 60)], 3))
print(f"VBO, Nv=2,Nc=60; many-band limit (eV): "
      f"{many_vbo:.3f}; {many_limit:.3f}")
print("VBO change for Ge lattice +0.1%, Nc=1,60 (meV):",
      np.round(1000 * np.array(lattice_changes), 2))
print("Rough spin-orbit splittings Ge,GaAs (eV): "
      f"{rough_splitting['Ge']:.2f}, {rough_splitting['GaAs']:.2f}")
print(f"VBO change from spin-orbit coupling (meV): {1000*spin_change:.2f}")
print(f"Rough room-temperature gaps Ge,GaAs (eV): "
      f"{rough_gaps['Ge']:.1f}, {rough_gaps['GaAs']:.1f}")
print(f"Rigid gap shifts Ge,GaAs (eV): "
      f"{shifts['Ge']:.3f}, {shifts['GaAs']:.3f}")
print(f"VBO, CBO after rigid gap shifts (eV): {gap_vbo:.3f}, "
      f"{gap_vbo + rough_gaps['Ge'] - rough_gaps['GaAs']:.3f}")
print(f"Step for 0.01 e net transfer per (001) atom (eV): {dipole_step:.3f}")
print("all good")
```

Running it gives:

```
Chain inputs Delta,t1,t2,t' (eV): 0.5, 1.0, 1.0, 0.1
Chain t'=0: branch, average (eV): 0.0000, 0.0000
Chain t'=0.1: branch, average, width correction (eV): -0.2250, 0.0000, -0.1059
Lattice constant (nm): 0.565
Plane-wave cutoff (eV): 99.0
Symmetric form factors, shells 3,8,11 (hartree): [-0.115, 0.005, 0.03]
GaAs antisymmetric form factors, shells 3,4,11 (hartree): [0.035, 0.025, 0.005]
Ge gap (eV): 0.941; minimum on Gamma-L, fraction 1.000
Ge conduction at Gamma,L,X above E_V (eV): [1.22  0.941 1.145]
Ge means of bands 1-8 from E_V (eV): [-9.981 -6.132 -2.678 -1.719  2.373  3.98   5.762  7.161]
Ge E_B-E_V, Nv=2,Nc=1 (eV): 0.087
Ge local balance-E_V; width correction (eV): 0.234; 0.104
Ge E_B change, Nv 2 to 3 (eV): -0.656
GaAs gap (eV): 1.424; minimum on Gamma-L, fraction 0.000
GaAs conduction at Gamma,L,X above E_V (eV): [1.424 1.676 1.752]
GaAs means of bands 1-8 from E_V (eV): [-10.787  -5.093  -2.323  -1.455   3.035   4.609   6.373   7.716]
GaAs E_B-E_V, Nv=2,Nc=1 (eV): 0.573
GaAs local balance-E_V; width correction (eV): 0.660; 0.075
GaAs E_B change, Nv 2 to 3 (eV): -0.534
VBO, Ge above GaAs (eV): 0.486
VBO, Ge above GaAs (hartree): 0.01787
CBO, Ge minus GaAs (eV): 0.003
VBO for octant meshes 4,6,8 (eV): 0.4891, 0.4858, 0.4863
GaAs E_B, shifted mesh minus octant (meV): -1.57
VBO change, cutoff factor 30/21 (meV): 1.04
Local-balance VBO, meshes 4,8 (eV): 0.428, 0.426
VBO, Nv=1, Nc=1,2,3,4 (eV): [0.463 0.455 0.449 0.439]
VBO, Nv=2, Nc=1,2,3,4 (eV): [0.486 0.478 0.472 0.462]
VBO, Nv=3, Nc=1,2,3,4 (eV): [0.608 0.599 0.594 0.584]
VBO, Nv=4, Nc=1,2,3,4 (eV): [0.438 0.43  0.424 0.414]
VBO table minimum, maximum (eV): 0.414, 0.608
Ge E_B-E_V table minimum, maximum (eV): -1.377, 1.550
Ge E_B-E_V, Nv=2, Nc=4,16,60 (eV): [ 1.31   5.646 17.234]
GaAs E_B-E_V table minimum, maximum (eV): -0.940, 1.989
GaAs E_B-E_V, Nv=2, Nc=4,16,60 (eV): [ 1.772  6.11  17.731]
VBO, Nv=2,Nc=60; many-band limit (eV): 0.497; 0.501
VBO change for Ge lattice +0.1%, Nc=1,60 (meV): [-7.53 25.82]
Rough spin-orbit splittings Ge,GaAs (eV): 0.30, 0.34
VBO change from spin-orbit coupling (meV): -12.30
Rough room-temperature gaps Ge,GaAs (eV): 0.7, 1.4
Rigid gap shifts Ge,GaAs (eV): -0.241, -0.024
VBO, CBO after rigid gap shifts (eV): 0.595, -0.105
Step for 0.01 e net transfer per (001) atom (eV): 0.160
all good
```
